QUESTION

What sets the thickness of the Ga-rich amorphous layer under a focused Ga⁺ beam?

I scan a focused Ga⁺ beam over silicon and want the steady thickness of the Ga-rich layer that travels down with the milled floor. In the frame of the receding surface I wrote D c″ + v c′ = 0, which gives c = c₀ exp(−x/L) with L = D/v. For ballistic mixing I have the expression D = 0.067 Φ F_D⟨r²⟩/(N E_d), where Φ is the ion flux. Where does the prefactor come from? Does the beam current drop out of L? Is L the whole thickness, even though the ions stop below the surface? And how deep must I mill before the layer is established?

ANSWER

Short version: the current drops out, and

L = F_D⟨r²⟩ / (15 Y E_d).

This L is the decay length of the tail below the depth a where the ions stop. The layer as a whole has the equivalent thickness

h = a + L[1 − exp(−(R − a)/L)],

where R is the depth to which the collisions mix the solid. Your formula h = L is the limit of a shallow stopping depth and a deep mixed zone. The derivation follows.

1. Premises and notation

x is the depth below the momentary surface, positive into the solid. Φ is the number of ions arriving per area and time. f(x,t) is the atomic fraction of Ga, so your concentration is c = N f. A prime means a derivative with respect to x.

(a) The milled floor is flat and uniformly irradiated, so everything depends on x and t alone. Φ is the flux averaged over the scan.

(b) Every ion is retained at first and comes to rest in the plane x = a.

(c) Silicon, Ga and their mixtures have the same number N of atoms per volume.

(d) Each ion ejects Y + 1 atoms, with Y > 0 constant. Since one atom is added, Y is the net number of atoms lost per ion. The ejected atoms have the composition of the surface, so a fraction f(0) of them is Ga.

(e) Atoms are relocated by collisions alone; there is no thermal diffusion and no chemical driving force. An ion deposits the damage energy F_D per unit depth, uniformly over 0 < x < R, and none below R. The stopping plane lies inside this zone: 0 < a < R.

(f) The displacement energy E_d and the mean square jump length ⟨r²⟩ are the same for Si and Ga. Jumps are isotropic and independent, and short compared with the distance over which f changes. Section 8 tests this last condition.

(g) The solid contains no Ga before milling.

2. How fast the material moves towards the surface

Take the window between the surface and a depth x, and let it travel with the surface. By premise (c) it holds N x atoms per area at all times, so gains and losses balance.

If x > a, the window loses (Y + 1)Φ atoms per area and time at the surface and gains Φ implanted ions. The difference must enter through its lower face:

N v = (Y + 1)Φ − Φ = YΦ, so v = YΦ/N.

This is the speed at which the surface recedes into the untouched solid.

If x < a, no ion stops inside the window. The whole loss must then enter from below:

N V = (Y + 1)Φ, so V = (1 + 1/Y) v.

The material above the stopping plane moves faster because the implanted atoms push it outwards. I write V(x) for the speed at any depth: V = (1 + 1/Y) v above the plane a, and V = v below it.

3. The mixing coefficient and its prefactor

The displacement count of Norgett, Robinson and Torrens assigns 2E/(5E_d) displaced atoms to a damage energy E. I take it as a premise for the cascade as a whole.

A slab of thickness dx receives the damage energy ΦF_D dx per area and time. It therefore produces 2ΦF_D dx/(5E_d) displacements. The slab holds N dx atoms per area, so each atom jumps at the rate

k = 2ΦF_D/(5N E_d).

An isotropic jump of length r has the component r cos θ along x. The average of cos²θ over the sphere is 1/3, so the mean square component is ⟨r²⟩/3. After a time t an atom has made k t jumps on average, and the mean square displacements of independent jumps add:

2D t = k t⟨r²⟩/3, so D = k⟨r²⟩/6.

Inserting k gives

D = ΦF_D⟨r²⟩/(15N E_d).

So your prefactor is (2/5)(1/6) = 1/15, which is 0.067 in rounded form.

4. The transport equation and its boundary conditions

At constant atomic density, mixing exchanges Ga for Si without a net flow of atoms. The Ga current towards the surface is then the sum of a mixing part and a carried part:

J = N(D f′ + V f).

The sign of the first term is right: if f increases with depth, mixing sends Ga towards the surface. Conservation of Ga, with the ions arriving in the plane a, reads

∂f/∂t = (D f′ + V f)′ + (Φ/N) δ(x − a).

For a < x < R both D and V = v are constant, and this becomes ∂f/∂t = D f″ + v f′. Its steady form is your equation.

At the surface, the Ga current equals the ejected Ga:

J(0) = (Y + 1)Φ f(0) = N V(0) f(0).

Comparison with J = N(D f′ + V f) leaves f′(0) = 0.

At x = R, the material just below has D = 0 and arrives free of Ga, so it carries no Ga current. No Ga is created in the plane R, hence the current just above it vanishes too:

D f′ + v f = 0 at x = R, approached from above.

The fraction f itself may jump at R, because D drops to zero there.

5. The steady profile

In the steady state J is constant wherever there is no source.

Tail, a < x < R. J vanishes at R, so it vanishes throughout this region:

D f′ + v f = 0, so f = f(a) exp(−(x − a)/L) with L = D/v.

The same follows from your second-order equation. Its general solution is A + B exp(−x/L), which carries the current N v A. The condition J = 0 sets A = 0.

Layer above the stopping plane, 0 < x < a. All Ga that arrives must leave through the surface, so J = Φ:

D f′ + V f = Φ/N.

With V = (Y + 1)Φ/N the general solution is

f = 1/(Y + 1) + K exp(−V x/D).

The condition f′(0) = 0 requires K = 0. The Ga fraction is therefore constant from the surface down to the stopping plane:

f₀ = 1/(Y + 1).

D is finite on both sides of x = a, so f is continuous there and f(a) = f₀. The complete profile is

f = f₀ for 0 < x < a,
f = f₀ exp(−(x − a)/L) for a < x < R,
f = 0 for x > R.

The currents agree with the source. Just above the plane a the slope is zero and J = N V f₀ = Φ. Just below it J = 0. The difference is the ion flux Φ.

The balance also fixes your surface concentration: c₀ = N/(Y + 1).

6. Why the current drops out

Divide the result of section 3 by that of section 2:

L = D/v = [ΦF_D⟨r²⟩/(15N E_d)] · [N/(YΦ)] = F_D⟨r²⟩/(15 Y E_d).

Both Φ and N cancel. A larger flux mixes faster and erodes faster by the same factor.

The cancellation also covers a flux that varies in time. D, V and the source are all proportional to Φ. If time is replaced by the fluence φ, with dφ = Φ dt, the transport equation contains no flux at all. Under these premises the profile depends on the fluence received and not on the rate at which it was delivered.

7. Thickness, and the cap set by the mixed depth

Define the equivalent thickness h as the thickness of a uniform layer of fraction f₀ that holds the same amount of Ga:

h = (1/f₀) ∫₀^R f dx = a + ∫ₐ^R exp(−(x − a)/L) dx = a + L[1 − exp(−(R − a)/L)].

Since 1 − exp(−y) ≤ y for y ≥ 0, the bracket times L is at most R − a. Hence h ≤ R for any L: the layer cannot be thicker than the zone that the collisions reach.

Three limits show what each length does:

• L much smaller than R − a: h → a + L.
• L much larger than R − a: h → R.
• a → 0 and R much larger than L: h → L, the formula in your question.

8. When may the jumps be treated as diffusion?

Let all jumps have the same length r. The component s of an isotropic jump along x is then uniformly distributed between −r and r. At points of the tail more than r away from the planes a and R, the steady balance of jumps and drift is

k[(1/2r) ∫ f(x + s) ds − f(x)] + v f′(x) = 0, with s from −r to r.

Try f ∝ exp(−x/ℓ) and set q = r/ℓ. The averaged exponential gives the factor sinh(q)/q, so

k[sinh(q)/q − 1] = v/ℓ = v q/r.

From D = k r²/6 and L = D/v we have v = k r²/(6L). Substitution gives

r/L = 6[sinh(q) − q]/q² = q + q³/20 + …

All terms of the series are positive, so there is one positive root q. It satisfies q < r/L, which means ℓ > L. To the first correction,

ℓ = L(1 + q²/20).

The diffusion result is thus the limit of short jumps, and finite jumps lengthen the tail.

9. How deep must you mill?

Start with a Ga-free solid and let Z = v t be the eroded depth. Call the steady profile f_s and the deficit w = f_s − f. The source cancels in the difference, so

∂w/∂t = (D w′ + V w)′,

with w′(0) = 0 and D w′ + v w = 0 at R. At t = 0 the deficit is f_s, which is nowhere negative. A drift–diffusion equation of this kind keeps it so.

Define two moments over 0 < x < R:

m₀ = ∫ w dx, m₁ = ∫ x w dx.

Integrating the equation for w gives

dm₀/dt = −V(0) w(0).

The missing amount therefore never grows. Multiplying by x and integrating by parts gives

dm₁/dt = −∫ (D w′ + V w) dx = D w(0) − D w(R) − ∫ V w dx.

Drop the term −D w(R), which is not positive, and use V ≥ v:

dm₁/dt ≤ D w(0) − v m₀.

The first moment equation turns D w(0) into −[D/V(0)] dm₀/dt, where D/V(0) = L Y/(Y + 1). Thus

v m₀ ≤ −d/dt [m₁ + L Y m₀/(Y + 1)].

Integrate from 0 to t. The bracket at the later time is not negative and may be dropped. Dividing by the initial m₀ gives

∫ (m₀/m₀(0)) dZ ≤ B, with B = x̄ + L Y/(Y + 1).

Here x̄ is the mean depth of the Ga in the steady layer. From the profile of section 5,

x̄ = {a²/2 + L[a + L − (R + L) exp(−(R − a)/L)]}/h.

Because m₀ never grows, its value at Z times Z is at most the integral up to Z. The missing share of the Ga after eroding Z is therefore at most B/Z.

There is a lower limit as well. The steady layer holds N h/(Y + 1) Ga atoms per area, and each ion brings one. The layer cannot be complete before that fluence has arrived, which corresponds to the eroded depth

Z₁ = Y h/(Y + 1).

Likewise, half the final content cannot be present before Z₁/2. By the bound B/Z, it is present at 2B at the latest.

In the limit a → 0 and R → ∞ we have h = x̄ = L. Then Z₁ = L Y/(Y + 1) and B = L(2Y + 1)/(Y + 1), which lies between L and 2L. This is the sense in which the layer forms after eroding a depth of order L. When the ions stop at a depth a much larger than L, the scale is set by a instead.

10. One worked example

Consider a model silicon-like solid under a scanned Ga⁺ beam. The scan-averaged current density is given as j = 0.01 A/cm². The other inputs are assumed parameters of the model:

• atomic density N = 5.0 × 10²² cm⁻³ (assumed)
• net loss Y = 1.5 atoms per ion (assumed)
• deposited damage energy F_D = 500 eV/nm (assumed)
• displacement energy E_d = 15 eV (assumed)
• mean square jump length ⟨r²⟩ = 2 nm² (assumed)
• stopping depth a = 25 nm (assumed)
• mixed depth R = 40 nm (assumed)

Flux and recession. Singly charged ions give Φ = j/e = 6.24 × 10¹⁶ cm⁻² s⁻¹. The surface recedes at v = YΦ/N = 18.7 nm/s.

Mixing. The coefficient is D = ΦF_D⟨r²⟩/(15N E_d) = 55.5 nm²/s.

Tail. The decay length is L = D/v = 2.96 nm. Doubling the current density doubles both D and v and leaves L as it is.

Jump length. With r = √⟨r²⟩ = 1.41 nm for every jump, the relation of section 8 gives ℓ = 3.00 nm. In this model the finite jumps lengthen the tail by 1.1 percent.

Composition. From the surface to the stopping plane, the Ga fraction is f₀ = 1/(Y + 1) = 0.400.

Thickness. The equivalent thickness is

h = a + L[1 − exp(−(R − a)/L)] = 27.9 nm.

Of this, 25 nm lies above the stopping plane and 2.94 nm comes from the mixed tail.

Milling depth. The steady content corresponds to at least Z₁ = 16.8 nm of erosion. The mean depth of the Ga is x̄ = 14.1 nm and the bound is B = 15.9 nm. Half of the final Ga content is therefore reached between Z₁/2 = 8.38 nm and 2B = 31.8 nm of eroded depth. At the given current density, the later of these depths is reached after 1.70 s.

For this model beam the steady Ga-rich layer is thus 27.9 nm thick, with a tail of decay length 2.96 nm, and neither length depends on the beam current.